# Occupation of a second conduction minimum in 4H-SiC at 300 K: a numerical check

```python
"""Population ratio of two sets of conduction minima in 4H-SiC.

Result under test: r = n2/n1 = exp(-D/kT) for dilute electrons in equilibrium,
when both sets have the same density of states above their own minimum.
D: energy offset (eV); kT: thermal energy (eV); n1, n2: electron densities in
the lower and upper set; N1: effective density of states of the lower set.
The program also sizes some of the effects which this simple ratio neglects.
Material parameters are rough typical values for n-type 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

k_eV = const.k / const.e                                  # eV/K
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2

T = 300.0
offset = 0.12
kT = k_eV * T
d = offset / kT
ratio = np.exp(-d)
upper_fraction = ratio / (1 + ratio)

# Explicit sum over k states, per valley and spin, in nm^-3
masses = np.array([0.58, 0.31, 0.33])
valleys = 3
step = 0.1
k_axis = (np.arange(80) - 39.5) * step
kx, ky, kz = np.meshgrid(k_axis, k_axis, k_axis, indexing="ij")


def k_sum(minimum, m):
    energy = minimum + 0.5 * hbar2_over_m0 * (
        kx**2 / m[0] + ky**2 / m[1] + kz**2 / m[2])
    return np.exp(-energy / kT).sum() * (step / (2 * np.pi))**3


lower_sum = k_sum(0.0, masses)
reshaped = masses * np.array([1.5, 1 / 1.5, 1.0])   # same mass product
ratio_k = k_sum(offset, reshaped) / lower_sum
assert abs(ratio_k / ratio - 1) < 1e-7

# State density scales as the square root of the mass product
heavier = masses * 4**(1 / 3)
ratio_heavier = k_sum(offset, heavier) / lower_sum
mass_factor = np.sqrt(np.prod(heavier) / np.prod(masses))
assert abs(ratio_heavier / (mass_factor * ratio) - 1) < 1e-6

# Effective density of states of the lower set, cm^-3
mass_dos = np.prod(masses)**(1 / 3)
N1 = 2 * valleys * (mass_dos * kT / (2 * np.pi * hbar2_over_m0))**1.5 * 1e21
assert abs(2 * valleys * lower_sum * 1e21 / N1 - 1) < 1e-7


# Band shape: g(e) = sqrt(e(1+a e)) (1+2a e), integrated on an absolute scale
def shaped_population(minimum, a):
    def integrand(E):
        e = E - minimum
        return np.sqrt(e * (1 + a * e)) * (1 + 2 * a * e) * np.exp(-E / kT)
    return quad(integrand, minimum, minimum + 1.5,
                epsabs=0, epsrel=1e-9, limit=200)[0]


a_np = 0.3
both_shaped = shaped_population(offset, a_np) / shaped_population(0.0, a_np)
assert abs(both_shaped / ratio - 1) < 1e-6
upper_shaped = shaped_population(offset, a_np) / shaped_population(0.0, 0.0)
np_factor = upper_shaped / ratio
assert abs(np_factor - (1 + 15 / 4 * a_np * kT)) < 5e-4

# Lower-set electrons lying more than the offset above their minimum
tail = erfc(np.sqrt(d)) + 2 * np.sqrt(d / np.pi) * np.exp(-d)
tail_numeric = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) * np.exp(-x), d, 60, epsabs=0, epsrel=1e-10)[0]
assert abs(tail_numeric / tail - 1) < 1e-7
assert tail > ratio


# Fermi statistics: density in units of N1, eta = (mu - minimum)/kT
def fermi_density(eta):
    def integrand(t):
        w = np.exp(eta - t * t)
        return t * t * w / (1 + w)
    return 4 / np.sqrt(np.pi) * quad(integrand, 0, 8,
                                     epsabs=0, epsrel=1e-11, limit=200)[0]


def solve_eta(density, with_upper=True):
    def excess(eta):
        total = fermi_density(eta)
        if with_upper:
            total += fermi_density(eta - d)
        return total - density / N1
    return brentq(excess, -15, 5, xtol=1e-13)


def degeneracy_correction(density):
    eta = solve_eta(density)
    lower = fermi_density(eta)
    exact = fermi_density(eta - d) / lower / ratio - 1
    first_order = lower * (1 - ratio) / 2**1.5
    return exact, first_order


n_drift, n_heavy = 1e16, 5e18
corr_drift, first_drift = degeneracy_correction(n_drift)
corr_heavy, first_heavy = degeneracy_correction(n_heavy)
assert abs(corr_drift / first_drift - 1) < 1e-2
assert abs(corr_heavy - first_heavy) < 0.02   # next order in n1/N1
assert corr_heavy > corr_drift > 0

# Lowering of the Fermi level by the upper set at fixed density
mu_shift = kT * np.log(1 + ratio)
mu_numeric = kT * (solve_eta(n_drift, False) - solve_eta(n_drift, True))
assert abs(mu_numeric / mu_shift - 1) < 2e-3   # residual degeneracy

# Temperature: slope and a working temperature
slope = d / T
h = 0.01
slope_numeric = (np.log(shaped_population(offset, 0) /
                        shaped_population(0, 0)))
kT_saved = kT
kT = k_eV * (T + h)
slope_numeric = (np.log(shaped_population(offset, 0) /
                        shaped_population(0, 0)) - slope_numeric) / h
kT = kT_saved
assert abs(slope_numeric / slope - 1) < 1e-3
T_use = 450.0
ratio_use = np.exp(-offset / (k_eV * T_use))

# Uncertainty of the offset
d_offset = 0.02
ratio_low = np.exp(-(offset - d_offset) / kT)
ratio_high = np.exp(-(offset + d_offset) / kT)

# Electron heating by the on-state field, with the lattice held at T and all
# excess energy counted as thermal; eV, ps and K
mobility, tau, field_on = 900.0, 0.3, 1e3
power = mobility * field_on**2 * 1e-12        # eV/ps
heating = 2 * power * tau / (3 * k_eV)
balance = solve_ivp(
    lambda t, y: [power / (1.5 * k_eV) - (y[0] - T) / tau],
    (0, 25 * tau), [T], rtol=1e-9, atol=1e-9)
assert abs((balance.y[0, -1] - T) / heating - 1) < 1e-4
ratio_hot = np.exp(-offset / (k_eV * (T + heating)))

# Path along the force on which the blocking field supplies the offset
field_block = 2.0                              # MV/cm
path_nm = offset / (field_block * 0.1)         # 1 MV/cm = 0.1 V/nm
assert path_nm < 1.0

print(f"temperature: {T:.0f} K")
print(f"offset D: {offset:.2f} eV")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"D/kT: {d:.4f} (dimensionless)")
print(f"decades D/(kT ln 10): {d / np.log(10):.3f} (dimensionless)")
print(f"ratio n2/n1: {ratio:.5f} (dimensionless)")
print(f"lower electrons per upper electron: {1 / ratio:.1f}")
print(f"upper fraction of all electrons: {100 * upper_fraction:.3f} %")
print(f"ratio from k-space sum: {ratio_k:.5f} (dimensionless)")
print("lower valley masses:", *masses, "(free electron masses)")
print("upper masses in k-space test:", *np.round(reshaped, 4),
      "(free electron masses)")
print(f"number of equivalent lower valleys: {valleys}")
print(f"effective density of states N1: {N1:.3e} cm^-3")
print(f"lower-set electrons above D: {100 * tail:.2f} %")
print(f"Fermi level lowering: {1000 * mu_shift:.3f} meV")
print(f"relative slope of ratio with T: {100 * slope:.2f} %/K")
print(f"ratio at {T_use:.0f} K: {ratio_use:.4f} (dimensionless)")
print(f"factor {T_use:.0f} K against 300 K: {ratio_use / ratio:.2f}")
print(f"ratio for D = {offset - d_offset:.2f} eV: {ratio_low:.5f}")
print(f"ratio for D = {offset + d_offset:.2f} eV: {ratio_high:.5f}")
print(f"factor for offset lower by {d_offset:.2f} eV: "
      f"{ratio_low / ratio:.2f}")
for state_factor in (0.5, 2.0):
    print(f"ratio for N2/N1 = {state_factor:.1f}: {state_factor * ratio:.5f}")
print(f"k-space factor for mass product times 4: "
      f"{ratio_heavier / ratio:.4f}")
print(f"nonparabolicity tried: {a_np:.1f} eV^-1")
print(f"change if upper set alone nonparabolic: "
      f"{100 * (np_factor - 1):.2f} %")
print(f"degeneracy change at n = {n_drift:.0e} cm^-3: "
      f"{100 * corr_drift:.4f} %")
print(f"degeneracy change at n = {n_heavy:.0e} cm^-3: "
      f"{100 * corr_heavy:.2f} %")
print(f"first-order degeneracy change at {n_heavy:.0e} cm^-3: "
      f"{100 * first_heavy:.2f} %")
print(f"mobility: {mobility:.0f} cm2/Vs")
print(f"energy relaxation time: {tau:.1f} ps")
print(f"on-state field: {field_on / 1000:.1f} kV/cm")
print(f"electron heating in on-state: {heating:.2f} K")
print(f"change of ratio by this electron heating alone: "
      f"{100 * (ratio_hot / ratio - 1):.2f} %")
print(f"blocking field: {field_block:.1f} MV/cm")
print(f"path on which blocking field supplies D: {path_nm:.2f} nm")
print("done: every assertion held")
```

Printed output:

```
temperature: 300 K
offset D: 0.12 eV
thermal energy kT: 0.02585 eV
D/kT: 4.6418 (dimensionless)
decades D/(kT ln 10): 2.016 (dimensionless)
ratio n2/n1: 0.00964 (dimensionless)
lower electrons per upper electron: 103.7
upper fraction of all electrons: 0.955 %
ratio from k-space sum: 0.00964 (dimensionless)
lower valley masses: 0.58 0.31 0.33 (free electron masses)
upper masses in k-space test: 0.87 0.2067 0.33 (free electron masses)
number of equivalent lower valleys: 3
effective density of states N1: 1.834e+19 cm^-3
lower-set electrons above D: 2.57 %
Fermi level lowering: 0.248 meV
relative slope of ratio with T: 1.55 %/K
ratio at 450 K: 0.0453 (dimensionless)
factor 450 K against 300 K: 4.70
ratio for D = 0.10 eV: 0.02090
ratio for D = 0.14 eV: 0.00445
factor for offset lower by 0.02 eV: 2.17
ratio for N2/N1 = 0.5: 0.00482
ratio for N2/N1 = 2.0: 0.01928
k-space factor for mass product times 4: 2.0000
nonparabolicity tried: 0.3 eV^-1
change if upper set alone nonparabolic: 2.93 %
degeneracy change at n = 1e+16 cm^-3: 0.0189 %
degeneracy change at n = 5e+18 cm^-3: 9.86 %
first-order degeneracy change at 5e+18 cm^-3: 9.45 %
mobility: 900 cm2/Vs
energy relaxation time: 0.3 ps
on-state field: 1.0 kV/cm
electron heating in on-state: 2.09 K
change of ratio by this electron heating alone: 3.26 %
blocking field: 2.0 MV/cm
path on which blocking field supplies D: 0.60 nm
done: every assertion held
```
